# Why Narrow-Band Linewidth Fits Cannot Separate Gilbert, Inhomogeneous and Two-Magnon Damping: verification in Python

```python
"""Joint fit of ferromagnetic-resonance linewidth and its profile likelihoods.
Result under test: width(f) = H0 + s*alpha*f + Gamma*phi(f), where
  width = full width at half maximum in swept field (mT), f = frequency (GHz),
  H0 = inhomogeneous width, alpha = Gilbert damping, s = 4 pi/gamma,
  Gamma = two-magnon strength, phi = arctan(sqrt(H/M)) = critical magnon angle,
  H = in-plane resonance field (T), M = magnetization as mu0*Ms (T).
In a narrow window B the standard error of Gamma grows as 1/B^2, and the
three coefficients become practically indistinguishable.
In the fits alpha is expressed in units of 1e-4.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import nnls, brentq
from scipy.stats import chi2

# Rough yttrium iron garnet film values and chosen linewidth coefficients
M = 0.175
exchange = 3.7e-12
thickness = 20e-9
defect_size = 20e-9
alpha = 2e-4
truth = np.array([0.15, alpha / 1e-4, 0.30])
noise = 0.01
points = 37
centre = 10.0
names = ["H0 (mT)", "alpha (1e-4)", "Gamma (mT)"]

gamma = 2 * const.value("Bohr magneton") / const.hbar
ghz_per_tesla = gamma / (2 * np.pi) / 1e9
D = 2 * exchange / (M / const.mu_0)
slope_unit = 1e-4 * 2e3 / ghz_per_tesla
threshold = chi2.ppf(0.95, 1)


def resonance_field(f, mag=M):
    return -mag / 2 + np.sqrt((f / ghz_per_tesla) ** 2 + mag**2 / 4)


def angle(f, mag=M):
    return np.arctan(np.sqrt(resonance_field(f, mag) / mag))


def angle_derivatives(f):
    p = ghz_per_tesla * M / 2
    R = np.sqrt(f**2 + p**2)
    first = np.sqrt(p / 2) / (R * np.sqrt(R + p))
    return first, -first * f / R * (1 / R + 1 / (2 * (R + p)))


def design(f):
    return np.column_stack([np.ones_like(f), slope_unit * f, angle(f)])


def window(width):
    return np.linspace(centre - width / 2, centre + width / 2, points)


def covariance(X):
    return noise**2 * np.linalg.inv(X.T @ X)


def profile(X, y, j, value, bounded):
    """Minimum chi-square with coefficient j held at value."""
    rest = np.delete(X, j, axis=1) / noise
    target = (y - value * X[:, j]) / noise
    if bounded:
        return nnls(rest, target)[1] ** 2
    fit = np.linalg.lstsq(rest, target, rcond=None)[0]
    return np.sum((target - rest @ fit) ** 2)


def bounded_interval(X, y, j):
    best, norm = nnls(X / noise, y / noise)

    def excess(v):
        return profile(X, y, j, v, True) - norm**2 - threshold
    low = 0.0 if excess(0.0) <= 0 else brentq(excess, 0.0, best[j])
    return low, brentq(excess, best[j], best[j] + 20)


def stiffness(k, theta, H, d):
    """Out-of-plane and in-plane stiffness (T) of a thin-film magnon."""
    out = -np.expm1(-k * d) / (k * d)
    base = H + D * k**2
    return base + M * out, base + M * (1 - out) * np.sin(theta) ** 2


def coupling(X0, Y0, X, Y):
    """Mode coupling per unit random field, including ellipticity."""
    r = (Y0 / X0 * Y / X) ** 0.25
    return 0.5 * (r + 1 / r)


def sharp_count(f, d, size):
    """Two-magnon angle function from roots of the full dispersion."""
    H = resonance_field(f)
    u = f / ghz_per_tesla
    n = 4000
    theta = (np.arange(n) + 0.5) * np.pi / 2 / n

    def mismatch(k, th):
        X, Y = stiffness(k, th, H, d)
        return X * Y - H * (H + M)
    theta = theta[mismatch(10.0, theta) < 0]
    low, high = np.full(theta.size, 10.0), np.full(theta.size, 1e9)
    for _ in range(65):
        mid = (low + high) / 2
        below = mismatch(mid, theta) < 0
        low, high = np.where(below, mid, low), np.where(below, high, mid)
    k = (low + high) / 2
    step = 1e-3 * k
    rise = mismatch(k + step, theta) - mismatch(k - step, theta)
    group = rise / (2 * step) / (2 * u)
    v = coupling(H + M, H, *stiffness(k, theta, H, d))
    weight = k / group * v**2 * np.exp(-(k * size) ** 2 / 4)
    return D * np.sum(weight) * np.pi / 2 / n * 2 * u / (2 * H + M)


def damped_count(f, d, size, damping, dk=2e4, nang=80):
    """Same function with Lorentzian-broadened intermediate magnons."""
    H = resonance_field(f)
    u = f / ghz_per_tesla
    k = np.arange(dk / 2, 6e7, dk)[None, :]
    theta = ((np.arange(nang) + 0.5) * np.pi / 2 / nang)[:, None]
    X, Y = stiffness(k, theta, H, d)
    half = damping * (X + Y) / 2
    line = half / np.pi / ((np.sqrt(X * Y) - u) ** 2 + half**2)
    weight = k * line * coupling(H + M, H, X, Y) ** 2
    weight = weight * np.exp(-(k * size) ** 2 / 4)
    return D * np.sum(weight) * dk * np.pi / 2 / nang * 2 * u / (2 * H + M)


# Gilbert width, also for damping of only the in-plane component
Hc = resonance_field(centre)
Xc, Yc, uc = Hc + M, Hc, centre / ghz_per_tesla


def damped_width(a_in, a_out):
    lhs = np.array([[1, -a_out], [a_in, 1]])
    rates = np.linalg.eigvals(np.linalg.solve(lhs, [[0, Xc], [-Yc, 0]]))
    return -2 * rates[0].real / ((Xc + Yc) / (2 * uc))


assert np.isclose(damped_width(alpha, alpha), 2 * alpha * uc, rtol=1e-5)
in_plane_share = Xc / (Xc + Yc)
assert np.isclose(damped_width(alpha, 0), 2 * alpha * uc * in_plane_share,
                  rtol=1e-5)

# Coupling from the splitting of two degenerate elliptical modes
h = 1e-5
Xm = np.array([[Xc, h], [h, 1.1 * Xc]])
Ym = np.array([[Yc, h], [h, Yc / 1.1]])
pair = np.sort(np.sqrt(np.linalg.eigvals(Xm @ Ym).real))
assert np.isclose(pair[1] - pair[0],
                  2 * h * coupling(Xc, Yc, 1.1 * Xc, Yc / 1.1), rtol=1e-3)
assert np.isclose(coupling(Xc, Yc, Xc, Yc),
                  (resonance_field(centre) * 0 + np.sqrt((Hc + 1e-6) *
                   (Hc + M + 1e-6)) - np.sqrt((Hc - 1e-6) *
                   (Hc + M - 1e-6))) / 2e-6, rtol=1e-6)

# Golden-rule decay of one mode into an evenly spaced quasi-continuum
levels = np.arange(-400, 401).astype(float)
ham = np.diag(np.concatenate([[0.0], levels]))
ham[0, 1:] = ham[1:, 0] = 1.5
energy, vec = np.linalg.eigh(ham)
survive = [abs(np.sum(vec[0] ** 2 * np.exp(-1j * energy * t))) ** 2
           for t in (0.1, 0.2)]
assert np.isclose(np.log(survive[0] / survive[1]) / 0.1,
                  2 * np.pi * 1.5**2, rtol=0.03)

# Critical-angle law from the full dispersion in the thin-film limit
for f in (4.0, 10.0, 40.0):
    assert np.isclose(sharp_count(f, 1e-9, 0.0), angle(f), rtol=5e-3)
assert np.isclose(damped_count(centre, thickness, defect_size, 2e-5, 2.5e3),
                  sharp_count(centre, thickness, defect_size), rtol=0.02)

# Derivatives of the critical angle
d1, d2 = angle_derivatives(centre)
e = 0.01
assert np.isclose((angle(centre + e) - angle(centre - e)) / (2 * e), d1,
                  rtol=1e-5)
assert np.isclose((angle(centre + e) - 2 * angle(centre)
                   + angle(centre - e)) / e**2, d2, rtol=1e-4)


def narrow_error(width):
    n = points
    S = width**4 * n * (n**2 - 1) * (n**2 - 4) / (180 * (n - 1) ** 4)
    return 2 * noise / (abs(d2) * np.sqrt(S))


def gamma_error(width):
    return np.sqrt(covariance(design(window(width)))[2, 2])


assert np.isclose(gamma_error(1.0), narrow_error(1.0), rtol=0.01)

# Two windows with equal numbers of points and equal noise
freq = {"wide": np.linspace(4, 40, points), "narrow": window(4.0)}
X = {w: design(freq[w]) for w in freq}
y = {w: X[w] @ truth for w in freq}
cov = {w: covariance(X[w]) for w in freq}
err = {w: np.sqrt(np.diag(cov[w])) for w in freq}
for w in freq:
    for j in range(3):
        v = truth[j] + 1.3 * err[w][j]
        assert np.isclose(profile(X[w], y[w], j, v, False), 1.69, rtol=1e-4)
assert np.all(truth / err["wide"] > 3)
assert np.all(truth / err["narrow"] < 1.96)

# Direction of the ridge in the narrow window
ridge = cov["narrow"][:2, 2] / cov["narrow"][2, 2]
ridge_law = np.array([-(angle(centre) - centre * d1), -d1 / slope_unit])
assert np.allclose(ridge, ridge_law, rtol=0.03)

# Simulated scatter and coverage
rng = np.random.default_rng(1)
shots = noise * rng.standard_normal((points, 4000))
cover, bounded_cover, draw = {}, {}, {}
for w in freq:
    data = y[w][:, None] + shots
    fits = np.linalg.lstsq(X[w], data, rcond=None)[0]
    draw[w] = fits[:, 0]
    assert np.allclose(fits.std(axis=1), err[w], rtol=0.05)
    full = np.sum((data - X[w] @ fits) ** 2, axis=0)
    part = data - truth[2] * X[w][:, [2]]
    two = np.linalg.lstsq(X[w][:, :2], part, rcond=None)[0]
    fixed = np.sum((part - X[w][:, :2] @ two) ** 2, axis=0)
    cover[w] = np.mean((fixed - full) / noise**2 < threshold)
    assert abs(cover[w] - 0.95) < 0.015
    hits = [profile(X[w], data[:, i], 2, truth[2], True)
            - nnls(X[w] / noise, data[:, i] / noise)[1] ** 2 < threshold
            for i in range(1500)]
    bounded_cover[w] = np.mean(hits)

# Two-term fit that wrongly omits two-magnon scattering
false_fit, false_cost, false_gap = {}, {}, {}
for w in freq:
    false_fit[w] = np.linalg.lstsq(X[w][:, :2], y[w], rcond=None)[0]
    gap = y[w] - X[w][:, :2] @ false_fit[w]
    false_gap[w] = np.max(abs(gap))
    false_cost[w] = np.sum(gap**2) / noise**2
assert np.isclose(false_fit["narrow"][1],
                  truth[1] + truth[2] * d1 / slope_unit, rtol=0.02)
assert false_cost["narrow"] < threshold < false_cost["wide"]

need_exact = brentq(lambda b: truth[2] / gamma_error(b) - 3, 2, 19)
need_law = 4 * np.sqrt(3 * narrow_error(4.0) / truth[2])
repeats = (3 * err["narrow"][2] / truth[2]) ** 2

# Sizes of neglected effects
bias, misfit, mag_bias = {}, {}, {}
for w in freq:
    real = np.array([damped_count(f, thickness, defect_size, alpha)
                     for f in freq[w]])
    change = truth[2] * (real - angle(freq[w]))
    bias[w] = np.linalg.lstsq(X[w], change, rcond=None)[0]
    misfit[w] = np.sum((change - X[w] @ bias[w]) ** 2) / noise**2
    change = truth[2] * (angle(freq[w], 1.01 * M) - angle(freq[w]))
    mag_bias[w] = np.linalg.lstsq(X[w], change, rcond=None)[0]
rms_field = np.sqrt(truth[2] * 1e-3 * D / (2 * defect_size**2))
strip_length, strip_width, impedance = 5e-3, 1e-4, 50.0
radiative = (gamma * const.mu_0 * M * strip_length * thickness
             / (8 * impedance * strip_width) * in_plane_share)


def row(values):
    return "  ".join(f"{v:.4g}" for v in values)


print(f"M {M} T; A {exchange*1e12:.2f} pJ/m; D {D*1e18:.2f} T nm2; "
      f"d {thickness*1e9:.0f} nm; defect size {defect_size*1e9:.0f} nm")
print(f"gamma/2pi {ghz_per_tesla:.3f} GHz/T; s*1e-4 {slope_unit:.6f} mT/GHz")
print("True H0 (mT), alpha (1e-4), Gamma (mT):", row(truth))
print(f"Noise {noise} mT; points per window {points}; "
      f"95% threshold {threshold:.3f}")
print(f"At 10 GHz: H {Hc*1e3:.1f} mT; phi {angle(centre):.4f} rad; "
      f"phi' {d1:.5f} rad/GHz; phi'' {d2:.6f} rad/GHz2")
print("Width parts at 10 GHz, H0, Gilbert, two-magnon (mT):",
      row(design(np.array([centre]))[0] * truth))
for w in freq:
    print(f"{w}: {freq[w][0]:.0f}-{freq[w][-1]:.0f} GHz")
    print("  standard errors H0 mT, alpha 1e-4, Gamma mT:", row(err[w]))
    corr = cov[w] / np.outer(err[w], err[w])
    print("  correlations H0-alpha, H0-Gamma, alpha-Gamma:",
          f"{corr[0,1]:.5f} {corr[0,2]:.5f} {corr[1,2]:.5f}")
    for j in range(3):
        lo, hi = bounded_interval(X[w], y[w], j)
        print(f"  bounded 95% interval {names[j]}: {lo:.3f} to {hi:.3f}")
    print("  one noisy draw, unbounded fit (same units):", row(draw[w]))
    print(f"  Gamma coverage: free {cover[w]:.3f}, "
          f"bounded {bounded_cover[w]:.3f}")
    print("  fit without two-magnon, H0 mT, alpha 1e-4:", row(false_fit[w]))
    print(f"  its chi2 cost {false_cost[w]:.3f}; "
          f"largest curve gap {false_gap[w]:.5f} mT")
print("Gamma (mT): delta chi2 wide free, wide bounded, "
      "narrow free, narrow bounded")
for v in (0.0, 0.15, 0.30, 0.45, 0.60, 0.75):
    print(f"  {v:.2f}: " + "  ".join(
        f"{profile(X[w], y[w], 2, v, b):.3f}"
        for w in freq for b in (False, True)))
print("B (GHz): Gamma error exact, narrow law (mT)")
for b in (1.0, 2.0, 4.0, 8.0):
    print(f"  {b:.0f}: {gamma_error(b):.4f}  {narrow_error(b):.4f}")
print("Ridge dH0/dGamma, dalpha/dGamma (1e-4/mT): fit", row(ridge),
      "; law", row(ridge_law))
print(f"Window for 3-sigma Gamma: exact {need_exact:.2f} GHz, "
      f"law {need_law:.2f} GHz")
print(f"Repeats of narrow scan for 3-sigma Gamma: {repeats:.1f}")
print("f (GHz): phi ideal, finite film and defects, also damping (rad)")
for f in (4.0, 10.0, 40.0):
    print(f"  {f:.0f}: {angle(f):.4f} "
          f"{sharp_count(f, thickness, defect_size):.4f} "
          f"{damped_count(f, thickness, defect_size, alpha):.4f}")
for w in freq:
    print(f"{w} bias from these effects, H0 mT, alpha 1e-4, Gamma mT:",
          row(bias[w]), f"; misfit chi2 {misfit[w]:.3f}")
    print(f"{w} bias if true M is 1% higher (same units):", row(mag_bias[w]))
print(f"Random field rms implied by Gamma: {rms_field*1e3:.2f} mT")
print(f"Radiative alpha in lumped limit at 10 GHz: {radiative*1e4:.3f} (1e-4), "
      f"strip {strip_length*1e3:.0f} mm x {strip_width*1e3:.1f} mm, "
      f"{impedance:.0f} ohm")
print("all good")
```

Output:

```
M 0.175 T; A 3.70 pJ/m; D 53.14 T nm2; d 20 nm; defect size 20 nm
gamma/2pi 27.992 GHz/T; s*1e-4 0.007145 mT/GHz
True H0 (mT), alpha (1e-4), Gamma (mT): 0.15  2  0.3
Noise 0.01 mT; points per window 37; 95% threshold 3.841
At 10 GHz: H 280.3 mT; phi 0.9021 rad; phi' 0.03011 rad/GHz; phi'' -0.003988 rad/GHz2
Width parts at 10 GHz, H0, Gilbert, two-magnon (mT): 0.15  0.1429  0.2706
wide: 4-40 GHz
  standard errors H0 mT, alpha 1e-4, Gamma mT: 0.01996  0.05576  0.02627
  correlations H0-alpha, H0-Gamma, alpha-Gamma: 0.84013 -0.98204 -0.92230
  bounded 95% interval H0 (mT): 0.111 to 0.189
  bounded 95% interval alpha (1e-4): 1.891 to 2.109
  bounded 95% interval Gamma (mT): 0.249 to 0.351
  one noisy draw, unbounded fit (same units): 0.1867  2.087  0.2521
  Gamma coverage: free 0.951, bounded 0.946
  fit without two-magnon, H0 mT, alpha 1e-4: 0.3738  2.587
  its chi2 cost 130.399; largest curve gap 0.06216 mT
narrow: 8-12 GHz
  standard errors H0 mT, alpha 1e-4, Gamma mT: 0.3815  2.743  0.6414
  correlations H0-alpha, H0-Gamma, alpha-Gamma: 0.99426 -0.99933 -0.99750
  bounded 95% interval H0 (mT): 0.000 to 0.355
  bounded 95% interval alpha (1e-4): 0.364 to 3.649
  bounded 95% interval Gamma (mT): 0.000 to 0.597
  one noisy draw, unbounded fit (same units): 0.9029  7.314  -0.9596
  Gamma coverage: free 0.945, bounded 1.000
  fit without two-magnon, H0 mT, alpha 1e-4: 0.3283  3.28
  its chi2 cost 0.219; largest curve gap 0.00172 mT
Gamma (mT): delta chi2 wide free, wide bounded, narrow free, narrow bounded
  0.00: 130.399  130.399  0.219  0.219
  0.15: 32.600  32.600  0.055  0.055
  0.30: 0.000  0.000  0.000  0.000
  0.45: 32.600  32.600  0.055  0.055
  0.60: 130.399  514.411  0.219  4.343
  0.75: 293.398  2725.185  0.492  4622.543
B (GHz): Gamma error exact, narrow law (mT)
  1: 10.4771  10.4914
  2: 2.6085  2.6229
  4: 0.6414  0.6557
  8: 0.1496  0.1639
Ridge dH0/dGamma, dalpha/dGamma (1e-4/mT): fit -0.5945  -4.266 ; law -0.601  -4.214
Window for 3-sigma Gamma: exact 9.58 GHz, law 10.24 GHz
Repeats of narrow scan for 3-sigma Gamma: 41.1
f (GHz): phi ideal, finite film and defects, also damping (rad)
  4: 0.5947 0.5948 0.5892
  10: 0.9021 0.8763 0.8648
  40: 1.2245 1.1618 1.0706
wide bias from these effects, H0 mT, alpha 1e-4, Gamma mT: 0.01083  -0.1442  -0.01312 ; misfit chi2 0.008
wide bias if true M is 1% higher (same units): -0.001504  0.0008934  0.0006205
narrow bias from these effects, H0 mT, alpha 1e-4, Gamma mT: 0.01216  -0.1432  -0.01453 ; misfit chi2 0.000
narrow bias if true M is 1% higher (same units): -0.001451  0.002205  0.0004358
Random field rms implied by Gamma: 4.46 mT
Radiative alpha in lumped limit at 10 GHz: 0.599 (1e-4), strip 5 mm x 0.1 mm, 50 ohm
all good
```
